# The BEEM acceptance cone for a light zone-centre valley

## Problem

In ballistic electron emission microscopy (BEEM), a tip injects electrons into a thin metal film on a semiconductor. Some cross the film without scattering and enter the semiconductor conduction band. Consider one such electron at energy $E$ above the metal Fermi level, travelling at angle $\theta$ to the interface normal.

The metal has an isotropic parabolic band of mass $m_m$, whose bottom lies $E_F$ below the Fermi level. The semiconductor has one isotropic parabolic valley of mass $m^*$, centred at zero transverse wavevector. At the top of the barrier its minimum lies $\varphi$ above the Fermi level. The interface is planar, and the crossing conserves energy and the full transverse wavevector, with no lattice vector exchanged.

1. For $E>\varphi$, which angles $\theta$ allow the electron to enter the valley?
2. How does a small $m^*$ change this range when the energies and $m_m$ are held fixed?
3. What share of the electrons lies within the range, for isotropic incidence and for injection by tunnelling from a tip?

For numbers, take rough values typical of Al(001) on n-type GaAs(001): $E_F=11.7$ eV, $\varphi=0.8$ eV, $m^*=0.067\,m_0$ and $m_m=m_0$, with $m_0$ the free-electron mass. Let $E=1.0$ eV, the highest electron energy at a tip bias of 1.0 V and zero temperature. The film is 10 nm thick. Compare with a fictitious valley of mass $m_0$ at the same energies.

## First estimate by scaling

Write $\Delta=E-\varphi=0.20$ eV for the excess energy. A valley of mass $m^*$ holding this energy offers transverse wavevectors up to about $\sqrt{m^*\Delta}/\hbar$. The electron in the metal has a wavevector of about $\sqrt{m_mE_F}/\hbar$, if $E$ is neglected beside $E_F$. The angle is roughly their ratio:

$$\theta_{\rm est}=\sqrt{\frac{m^*}{m_m}\frac{\Delta}{E_F}}
=\sqrt{0.067\times\frac{0.20}{11.7}}=0.0338\ \text{rad}=1.94^\circ .$$

With $m^*=m_0$ the estimate is $7.5^\circ$. The range should therefore be a narrow cone about the normal, with an angle growing as $\sqrt{m^*}$ and a solid angle growing as $m^*$.

For the tip, the tunnelling probability falls with the energy $x$ tied up in transverse motion. Let the vacuum gap be $s=0.6$ nm, and let the mean barrier be $W=3.5$ eV above the electron's energy. The decay exponent is

$$q(x)=\frac{2s}{\hbar}\sqrt{2m_0(W+x)} .$$

Its slope at $x=0$ is $1/E_0$, with $E_0=\hbar\sqrt{W/2m_0}/s$. Using $\hbar^2/2m_0=0.0381$ eV nm²,

$$E_0=\frac{\sqrt{0.0381\times3.5}}{0.6}\ \text{eV}=0.61\ \text{eV}.$$

The valley accepts transverse energies in the metal up to about $m^*\Delta/m_m=0.0134$ eV, so it should take about $0.0134/0.61=2.2\,\%$ of the tip current at this energy.

## Exact solution of the model

### The cone

The kinetic energy in the metal is measured from the band bottom:

$$\frac{\hbar^2k^2}{2m_m}=E+E_F\equiv K,\qquad k_t=k\sin\theta .$$

Here $K=12.7$ eV and $k=18.26$ nm⁻¹. In the semiconductor let $q_z$ be the normal wavevector. Energy conservation at the same $k_t$ gives

$$E=\varphi+\frac{\hbar^2(k_t^2+q_z^2)}{2m^*}
\quad\Longrightarrow\quad
q_z^2=\frac{2m^*\Delta}{\hbar^2}-k_t^2 .$$

A wave that carries current away from the interface needs real $q_z$. If $q_z^2<0$ the wave decays into the semiconductor and the electron is totally reflected. The condition is therefore

$$k_t\le k_c,\qquad k_c=\frac{\sqrt{2m^*\Delta}}{\hbar}.$$

Dividing $k_c^2$ by $k^2=2m_mK/\hbar^2$ removes $\hbar$ and gives

$$\boxed{\sin^2\theta\le\sin^2\theta_c=\frac{m^*}{m_m}\,\frac{E-\varphi}{E+E_F}}$$

whenever the right side is below 1. If it reaches 1, all forward angles are allowed. At the edge itself $q_z=0$, and no current enters if the band is flat beyond the interface.

For the example,

$$\sin^2\theta_c=0.067\times\frac{0.20}{12.7}=0.001055,\qquad \theta_c=1.86^\circ .$$

For $m^*=m_0$ the same energies give $\sin^2\theta_c=0.01575$ and $\theta_c=7.21^\circ$.

### Why the light mass narrows it

Two effects are at work. Even with equal masses the cone is narrow, because the valley has only 0.20 eV to spend while the electron in the metal has 12.7 eV of kinetic energy. The mass then enters through the price of transverse motion. A wavevector $k_t$ costs $\hbar^2k_t^2/2m_m$ in the metal and $\hbar^2k_t^2/2m^*$ in the valley, a factor $m_m/m^*\approx15$ more. A transverse energy of 0.0134 eV in the metal becomes the whole 0.20 eV in the valley, leaving nothing for motion away from the interface.

At fixed energies and fixed $m_m$, the sines of the two cone angles stand in the ratio $\sqrt{0.067}=0.259$. The solid angle is

$$\Omega=2\pi\int_0^{\theta_c}\sin\theta\,d\theta=2\pi(1-\cos\theta_c)
=\frac{2\pi\sin^2\theta_c}{1+\cos\theta_c}.$$

The last form follows on multiplying and dividing by $1+\cos\theta_c$. For a narrow cone the denominator is close to 2, so $\Omega\approx\pi\sin^2\theta_c\propto m^*$. The values are 0.00332 sr for the light valley and 0.0497 sr for the free mass.

### Refraction

In the valley the total wavevector has magnitude $k_c$, because $k_t^2+q_z^2=k_c^2$. The velocity is parallel to it, since the mass is isotropic. Conservation of $k_t$ then reads $k\sin\theta=k_c\sin\theta_s$, or

$$\sin\theta_s=\frac{\sin\theta}{\sin\theta_c}.$$

Just past the barrier top, the narrow cone in the metal opens into the full forward hemisphere of the semiconductor. An electron arriving at $1.0^\circ$ leaves at $32.5^\circ$. In a real contact the depletion field then accelerates the electron along the normal while $k_t$ stays fixed. If the band falls by a further 0.7 eV, the kinetic energy grows from 0.20 to 0.90 eV. Without scattering, and with the band still taken as parabolic, the edge of the hemisphere then closes to $28^\circ$, and the angle of $32.5^\circ$ shrinks to $15^\circ$. The conduction band of GaAs is far from parabolic at 0.90 eV. A Kane model with the same band-edge mass, a gap of 1.42 eV and a spin-orbit splitting of 0.34 eV gives about $24^\circ$ for the edge and $12^\circ$ for the same electron, with the coupling energy (21 eV) fixed by the mass alone. A larger coupling of 26 to 29 eV, with a remote-band term restoring the same mass, gives $22^\circ$ to $23^\circ$ and about $11^\circ$.

### Shares of the incident electrons

For an isotropic distribution in the metal, the flux through the interface carries a weight $\cos\theta$ from the normal velocity. The share inside the cone is

$$\frac{\int_0^{\theta_c}\cos\theta\sin\theta\,d\theta}{\int_0^{\pi/2}\cos\theta\sin\theta\,d\theta}
=\sin^2\theta_c ,$$

which is $0.11\,\%$ for the light valley and $1.6\,\%$ for the free mass.

The tip injects mostly near the normal. Assume a planar tunnel junction that conserves transverse wavevector, a free-electron tip, and a transmission $e^{-q(x)}$ without prefactor. At fixed energy the current is summed over $d^2k_t$, which is proportional to $dx$. From the definition of $q$,

$$W+x=\frac{\hbar^2q^2}{8m_0s^2}
\quad\Longrightarrow\quad dx=\frac{\hbar^2}{4m_0s^2}\,q\,dq .$$

Since $\int q\,e^{-q}dq=-(1+q)e^{-q}$, the current with transverse energy above $x$ is proportional to $(1+q)e^{-q}$, with the upper limit taken to infinity. The share inside the cone is therefore

$$P=1-\frac{(1+q_1)e^{-q_1}}{(1+q_0)e^{-q_0}},\qquad
q_0=q(0),\quad q_1=q(m^*\Delta/m_0).$$

The argument of $q_1$ uses $m_m=m_0$, so that the transverse energy is the same in vacuum and metal. The result is $P=2.0\,\%$ for the light valley and $25.8\,\%$ for the free mass. The ratio, about 13, is below the mass ratio of 15 because the wider cone reaches transverse energies at which the tip current has already begun to fall. The neglected prefactor matters slightly: the exact transmission of a square barrier of the same height and width, with free electrons of 12.7 eV kinetic energy on both sides, lowers the shares to 1.8 % and 23 %.

### Allowed does not mean transmitted

The cone says where a final state exists. The probability of reaching it depends on the interface. For an abrupt interface in the effective-mass model, $\psi$ and $\psi'/m$ are continuous. With incident amplitude 1, reflected amplitude $r$, transmitted amplitude $t$, and normal velocities $v_m$ and $v_s$,

$$1+r=t,\qquad v_m(1-r)=v_st .$$

Substituting $r=t-1$ in the second equation gives $t=2v_m/(v_m+v_s)$. The transmitted flux relative to the incident flux is

$$T=\frac{v_s}{v_m}t^2=\frac{4v_mv_s}{(v_m+v_s)^2}.$$

At normal incidence $v_s/v_m=\sqrt{(0.20/0.067)/12.7}=0.485$, so $T=0.88$. At the cone edge $v_s=0$ and $T=0$. Numerical integration over the cone, weighted by isotropic incident flux, gives a mean of 0.71.

For a graded interface the result depends on how the grading is modelled. Let the potential and the inverse mass pass smoothly from metal to semiconductor over 0.5 nm, both following $u^2(3-2u)$, where $u$ runs from 0 to 1 across the layer. Solving the wave equation through 200 thin slices gives $T=0.51$ at normal incidence, less than for the abrupt step. The result depends on the width: the same profile spread over 2 nm gives 0.75, and over 8 nm it gives 0.93, more than the abrupt step. The velocity is not monotonic in this layer: halfway across, the kinetic energy is still 6.45 eV while the inverse mass is already $8.0/m_0$, so the velocity is about twice that in the metal before it drops. The dip belongs to this choice of profile. If the mass itself, rather than its inverse, follows the same curve, the velocity falls monotonically, and $T$ is 0.90, 0.93 and 0.97 for widths of 0.5, 2 and 8 nm, all above the abrupt value. These numbers show only that transmission inside the cone depends on interface detail; they are not predictions for Al/GaAs. The angle at which transmission vanishes is still $1.86^\circ$, because it is fixed by the propagating states beyond the layer.

## Comparison of estimate and solution

| Quantity, light valley | Estimate | Model solution |
|---|---:|---:|
| Cone half-angle | 1.94° | 1.86° |
| Solid angle | 0.0036 sr | 0.0033 sr |
| Share of tip current | 2.2 % | 2.0 % |

The estimated angle is 4 % above the solution. Nearly all of this comes from replacing $E+E_F$ by $E_F$, which contributes a factor $\sqrt{12.7/11.7}=1.04$. The solid angle, taken as $\pi\theta_{\rm est}^2$, doubles the relative error. The tip estimate is high mainly because it assumes a purely exponential fall with $x$. The true exponent grows as a square root, so the tail is longer and the share near the normal is smaller.

The estimate fails for a heavy valley. Its angle keeps growing smoothly, whereas the solution reaches $90^\circ$ at

$$m^*=m_m\frac{K}{\Delta}=63.5\,m_0 .$$

There the estimate still gives about $60^\circ$, because it confuses an angle with its sine.

The energy limits are also instructive. Near threshold $\theta_c\propto\sqrt{E-\varphi}$, so the cone closes as $E\to\varphi$. For $E\to\infty$ the formula tends to $\sin^2\theta_c=m^*/m_m$, or $15^\circ$ here. This second limit is formal, since a single parabolic valley does not describe a semiconductor at such energies.

## What the cone means for a real contact

A point source in the film would, by ray geometry, send its accepted electrons into a spot of radius $d\tan\theta_c\approx0.3$ nm for $d=10$ nm. This is not an attainable resolution. Waves restricted to $k_t\le k_c=0.593$ nm⁻¹ spread over a few times $1/k_c=1.7$ nm. Filling the disc with uniform amplitude gives a spot whose intensity has a full width at half maximum of $3.2/k_c$, about 5 nm. For the light valley, diffraction rather than ray spreading sets the scale.

Aluminium suits the example because its bands are close to free-electron ones, and the chosen energy lies below the L valleys of GaAs, roughly 0.29 eV above the zone-centre minimum. Several neglected effects change the result modestly:

- **Nonparabolicity.** A two-band model with a rough gap of 1.4 eV and the same band-edge mass gives $\theta_c=1.97^\circ$, about 6 % wider. Kane models with a coupling energy of 26 to 29 eV and a remote-band term give $1.99^\circ$ to $2.01^\circ$, up to 8 % wider.
- **Temperature.** At 300 K, with equal tip weight per unit energy, the flux share $\sin^2\theta_c$ integrated over occupied energies is 5 % above its zero-temperature value. For the planar tip junction, whose tunnelling probability rises with energy, the collected current grows by about 8 %. The tip occupation at the L-valley edge is 3 %, so those valleys are not fully closed in energy. They lie at large transverse wavevector, however, and without exchange of a lattice vector they accept only electrons arriving near 25°.
- **Barrier shape.** Doping of $10^{16}$ cm⁻³, band bending of 0.7 eV and a rough relative permittivity of 13 give a depletion field $F=0.044$ MV/cm. Image-force lowering is then 0.022 eV, which matters if $\varphi$ is not already the lowered barrier. The tunnelling energy scale $(\hbar^2e^2F^2/2m^*)^{1/3}$ is also 0.022 eV. Adding that much to $\Delta$ would move the cone edge by 5 %. Tunnelling blurs the edge over roughly this range rather than shifting it sharply, since transmission falls off steadily below the barrier top.

Scattering is more serious. With a rough mean free path of 10 nm, only $e^{-1}=37\,\%$ of the electrons cross the film along the normal unscattered. At the interface, elastic scattering can bring in electrons from outside the cone, but flux conservation sets a limit. At a given energy the valley has as many outgoing channels as there are incident channels inside the cone, since both fill the area $\pi k_c^2$ in the transverse-wavevector plane. The transmission probabilities summed over all incident channels cannot exceed this number. The planar junction assumed above feeds the channels near the normal most strongly, and without fixed relative phases between them. A single elastic encounter then cannot pass more than the share $P$ of the arriving tip current. A localised tip sends a coherent mixture of channels, whose interference can exceed this limit at particular tip positions. Scattering can thus hide the narrow cone by replacing part of its current with electrons from wider angles. Electrons reflected into the film may return for another attempt, which can raise the total. Disorder on lateral scales of about 1.7 nm or less is enough to change $k_t$ by an amount comparable to $k_c$.

Even a perfectly periodic interface can relax the condition by exchanging a lattice vector. A square interface lattice of period 0.40 nm has $G=15.7$ nm⁻¹, which opens four further cones centred at $\arcsin(G/k)=59^\circ$. Each covers the same area $\pi k_c^2$ in the transverse-wavevector plane, and so contains the same $0.11\,\%$ of an isotropic flux as the central cone. Together the five cones contain five times the central share of the incident flux. They do not give five times the current, because they all lead to the same valley states. The transmission probabilities of the five incident waves that feed one valley state add up to at most 1, so an isotropic flux delivers no more than one fully transmitted cone would. The count of five assumes a free-electron metal. In aluminium with its cube axes along this lattice, the side cones lie close to a Bragg plane, where the real bands depart from that form, so the factor of five is only a guide. Direct tip injection scarcely feeds the side cones: its weight at their centres is $2.5\times10^{-5}$ of that along the normal. Electrons made isotropic by scattering in the film can use them.

The $1.86^\circ$ cone therefore describes electrons that cross the film ballistically and keep their transverse wavevector. It does not bound the angles of all electrons collected by a real contact.

Numbers in the example were calculated in double precision.
